# Can achiral Pca2₁ hafnia show optical activity?

**Question**

Ferroelectric HfO$_2$ has space group Pca2$_1$, point group $mm2$. It contains glide planes, so the crystal can be superposed on its mirror image and is achiral. I concluded that it cannot rotate the polarization of light. A colleague says that symmetry allows optical activity here, and that it should even change sign when the ferroelectric is switched. Who is right? If the effect is allowed, in which directions does it appear, and how large might it be in a 10 nm capacitor film?

**Answer**

Your colleague is right about the symmetry. The weak step in your argument is from "the crystal has a mirror" to "the rotation vanishes". A mirror demands that waves travelling in mirror-related directions rotate oppositely. This forces zero rotation in some directions, but not in all of them.

**Which quantity describes the rotation?**

Take a lossless, non-magnetic crystal without a static magnetic field, and a plane wave $\exp[i(\mathbf k\cdot\mathbf r-\omega t)]$ with $\mathbf k=(2\pi n/\lambda)\mathbf s$. Here $\lambda$ is the vacuum wavelength, $n$ the refractive index and $\mathbf s$ the unit wave normal. Optical activity is the part of the response linear in $\mathbf k$. I write it for the inverse relative permittivity $\eta$:

$$\eta_{ij}(\mathbf k)=\eta^0_{ij}-i\,e_{ijm}\zeta_{ml}k_l ,$$

with $e_{ijm}$ the permutation symbol and repeated indices summed. This form is general at first order. Reciprocity, $\eta_{ij}(\mathbf k)=\eta_{ji}(-\mathbf k)$, makes the linear term antisymmetric in $i,j$. The absence of loss makes $\eta$ Hermitian, so an antisymmetric term is imaginary. The real tensor $\zeta$ has the dimension of length.

Maxwell's equations give $\mathbf k\times\mathbf E=\omega\mu_0\mathbf H$ and $\mathbf k\times\mathbf H=-\omega\mathbf D$. The second shows that $\mathbf D\perp\mathbf s$. Eliminating $\mathbf H$ gives $\mathbf k\times(\mathbf k\times\mathbf E)=-\omega^2\mu_0\mathbf D$. Since $\mathbf E$ is proportional to $\eta\mathbf D$, and $-\mathbf s\times(\mathbf s\times\mathbf X)$ is the part of $\mathbf X$ perpendicular to $\mathbf s$,

$$(\eta\mathbf D)_\perp=\frac{1}{n^2}\mathbf D .$$

Choose transverse unit vectors with $\mathbf u\times\mathbf v=\mathbf s$, along the principal directions of the transverse part of $\eta^0$. The off-diagonal element is

$$u_i\eta_{ij}v_j=-i(\mathbf u\times\mathbf v)_m\zeta_{ml}k_l=-i\kappa,\qquad \kappa=k\,G(\mathbf s),\quad G(\mathbf s)=\mathbf s\cdot\zeta\cdot\mathbf s .$$

The antisymmetric part of $\zeta$ cancels in $G$, because $s_ms_l$ is symmetric. The bulk plane wave therefore sees the symmetric part of the gyration tensor.

The choice of $\eta$ matters here. If one writes $\varepsilon_{ij}=\varepsilon^0_{ij}+i e_{ijm}\beta_{ml}k_l$ instead, first-order inversion gives $\delta\eta=-\eta^0\,\delta\varepsilon\,\eta^0$. In principal axes the factor $\eta_i\eta_j$ equals $\varepsilon_m/\det\varepsilon^0$ when $i,j,m$ are all different, so $\zeta_{ml}=\varepsilon_m\beta_{ml}/\det\varepsilon^0$. With $\beta_{ab}=S+A$ and $\beta_{ba}=S-A$,

$$\zeta_{ab}+\zeta_{ba}=\frac{(\varepsilon_a+\varepsilon_b)S+(\varepsilon_a-\varepsilon_b)A}{\det\varepsilon^0}.$$

In a birefringent crystal the antisymmetric part of $\beta$ thus leaks into the observable. For $\zeta$ there is no such leak.

**What do the mirrors allow?**

The tensor $\eta$ and the vector $\mathbf k$ are polar, while $e_{ijm}$ changes sign under improper operations. Hence $\zeta$ is an axial tensor:

$$\zeta'=\det(R)\,R\,\zeta R^{T}.$$

The fractional translations of the glides and of the screw axis do not affect this macroscopic tensor.

In the standard setting the planes are normal to $a$ and $b$, and $c$ is polar. A mirror normal to $a$ has $R=\mathrm{diag}(-1,1,1)$ and $\det R=-1$. An element then becomes $-r_mr_l\zeta_{ml}$, where $r_m$ are the diagonal entries of $R$. It survives if $r_mr_l=-1$, which leaves the $ab$ and $ac$ pairs. The mirror normal to $b$ leaves the $ab$ and $bc$ pairs. Both together leave $\zeta_{ab}$ and $\zeta_{ba}$, so the symmetric part has one independent component:

$$g=\tfrac12(\zeta_{ab}+\zeta_{ba}),\qquad G(\mathbf s)=2g\,s_as_b=g\sin^2\theta\sin2\varphi .$$

Here $\theta$ is measured from $c$ and $\varphi$ from $a$ in the $ab$ plane. The gyration vanishes along $c$ and in both mirror planes. It changes sign between neighbouring quadrants and is largest in magnitude halfway between $a$ and $b$.

The same transformation rule shows what chirality does decide. Any improper operation gives $\mathrm{Tr}\,\zeta'=-\mathrm{Tr}\,\zeta$, so the trace of an achiral crystal is zero. Over random orientations $\langle s_ms_l\rangle=\delta_{ml}/3$, and the average of $G$ is $\mathrm{Tr}\,\zeta/3=0$. Your conclusion holds for this orientational average, but not for each direction in a single crystal.

An inversion centre is stricter. It gives $\zeta=-\zeta$, so every element vanishes. Applying the rule to the 21 point groups without inversion leaves a symmetric gyration in the 11 chiral groups and in four achiral ones: $m$, $mm2$, $\bar4$ and $\bar42m$.

Polarity alone is not sufficient either. In $4mm$ the fourfold rotation takes $s_as_b$ to $-s_as_b$, which removes $g$. A polar fluorite structure with that symmetry, treated with the dipole model described below, has an antisymmetric element of 0.31 pm and no symmetric part. It is polar, but its bulk plane waves show no gyration at this order.

**Is "allowed" the same as "seen as rotation"?**

No, because linear birefringence competes. Let $\eta_u,\eta_v$ be the two transverse principal values, $\bar\eta$ their mean and $d=(\eta_u-\eta_v)/2$. The transverse problem is

$$\begin{pmatrix}\bar\eta+d&-i\kappa\\ i\kappa&\bar\eta-d\end{pmatrix}\mathbf D=\frac1{n^2}\mathbf D,\qquad \frac1{n_\pm^2}=\bar\eta\pm R,\quad R=\sqrt{d^2+\kappa^2}.$$

For $d>0$, insert $\mathbf D=(\cos\chi,\,i\sin\chi)$ with the upper sign. The second row gives $\kappa\cos\chi=(R+d)\sin\chi$, so $\tan\chi=\kappa/(R+d)$. Then

$$\tan2\chi=\frac{2\tan\chi}{1-\tan^2\chi}=\frac{2\kappa(R+d)}{(R+d)^2-\kappa^2}=\frac{\kappa}{d},$$

since $R^2-\kappa^2=d^2$ turns the last denominator into $2d(R+d)$. For $d<0$ the roles of $\mathbf u$ and $\mathbf v$ are exchanged and $|d|$ appears. When $|\kappa|\ll|d|$ the modes are nearly linear, with a slight ellipticity.

On an optic axis $d=0$. The modes are the circular states $(1,\pm i)/\sqrt2$, with $n_\pm\simeq n\mp n^3\kappa/2$. Light entering along $\mathbf u$ is an equal sum of both. With $\rho=\pi n^3\kappa/\lambda$, their wave numbers are $k\mp\rho$, and after a path $z$

$$\mathbf D=e^{ikz}\begin{pmatrix}\tfrac12(e^{-i\rho z}+e^{i\rho z})\\ \tfrac i2(e^{-i\rho z}-e^{i\rho z})\end{pmatrix}=e^{ikz}\begin{pmatrix}\cos\rho z\\ \sin\rho z\end{pmatrix}.$$

The polarization stays linear and turns from $\mathbf u$ towards $\mathbf v$. Inserting $\kappa=2\pi nG/\lambda$,

$$\rho=\frac{2\pi^2n^4}{\lambda^2}\,G(\mathbf s).$$

Whether this case occurs in an $mm2$ crystal depends on its indices. The optic axes of a biaxial crystal lie in the plane of the largest and smallest index. If $c$ has the middle index, this is the $ab$ plane and $G\ne0$ is possible on the axes. If $c$ has an extreme index, the axes lie in a mirror plane and show no rotation. The activity then appears as elliptical modes in other directions.

**An estimate for hafnia**

To obtain a number without imposing the symmetry of $\zeta$, I treat each ion as an isotropic point dipole in the Pca2$_1$ structure. The cell edges are 0.523, 0.501 and 0.505 nm, with rounded, unrelaxed model coordinates that give each Hf seven oxygen neighbours. The result turns out to be sensitive to them, as shown at the end. The polarizability volumes are 0.6 Å$^3$ for Hf and 1.8 Å$^3$ for O, chosen to give an index near 2. In Gaussian units, with $\mathbf E$ the macroscopic field,

$$\mathbf p_m=\alpha_m\Big(\mathbf E+\sum_nQ_{mn}(\mathbf k)\,\mathbf p_n\Big),$$

$$\varepsilon(\mathbf k)=1+\frac{4\pi}{V}\sum_{mn}\big[(\alpha^{-1}-Q(\mathbf k))^{-1}\big]_{mn}.$$

The second line follows by solving the first for the dipoles and adding them over the cell volume $V$. The matrix $Q$ contains the instantaneous dipole fields of all cells, with the phase differences between ions and without the macroscopic field. Those phase differences produce the term linear in $\mathbf k$. Retardation corrects the dipole field only at order $\omega^2$. It changes $\eta$ by about $2\times10^{-6}$ of its value, a few times $(a/\lambda)^2\approx7\times10^{-7}$ with $a$ the cell edge, and I neglect it.

At 633 nm the model gives $n_a=2.0995$, $n_b=2.1586$ and $n_c=2.1137$. The elements of $\zeta$ are

$$\zeta_{ab}=-0.0029\ \text{pm},\qquad \zeta_{ba}=0.0316\ \text{pm},$$

and the other seven vanish to the printed accuracy, as the mirrors require. Hence $g=(-0.0029+0.0316)/2=0.0143$ pm.

In this model $c$ has the middle index, so the optic axes lie in the $ab$ plane. Let $V_b$ be their angle from $b$. Polarization along $c$ sees $\eta_c$, and the in-plane polarization sees $\eta_a\cos^2V_b+\eta_b\sin^2V_b$. Equating the two gives

$$\tan^2V_b=\frac{\eta_a-\eta_c}{\eta_c-\eta_b}=\frac{0.22686-0.22383}{0.22383-0.21461}=0.329,\qquad V_b=29.8^\circ .$$

On the axis with $s_a,s_b>0$, $G=g\sin2V_b=0.0143\times0.863=0.0124$ pm, so

$$\rho=\frac{2\pi^2(2.1137)^4(1.24\times10^{-14}\,\text{m})}{(6.33\times10^{-7}\,\text{m})^2}\simeq12\ \text{rad/m}=0.70^\circ/\text{mm}.$$

On the other optic axis $s_as_b$ is negative and the rotation is $-0.70^\circ$/mm. The two signs together are what an achiral crystal requires.

The circular modes are confined to a narrow cone. If the wave normal is tilted by a small angle $\delta$ within the $ab$ plane, the derivative of the in-plane $\eta$ gives $2|d|=(\eta_a-\eta_b)\sin2V_b\,\delta$. Setting $|d|=|\kappa|=k|g|\sin2V_b$ cancels the sine:

$$\delta=\frac{2k|g|}{\eta_a-\eta_b}=4.9\times10^{-5}\ \text{rad}=0.0028^\circ .$$

Outside this angle birefringence dominates the modes, which become nearly linear. A plate of finite thickness still turns light polarized along a principal direction until the birefringent phase grows large: in 1 mm, light polarized along $c$ turns by 0.69° at a tilt of $10\delta$ and by 0.54° at $50\delta$. The rotation formula and this width were tested against the full three-component wave equation for a hypothetical crystal with the indices of $a$ and $b$ exchanged and $\zeta$ held fixed. It appears in the numerical output below, with the same rotations of $\pm0.70^\circ$/mm.

**What happens in a 10 nm film?**

Take the wave normal halfway between $a$ and $b$, where $s_as_b=1/2$ and $G=g$. Then $\kappa=3.0\times10^{-7}$, while $|d|=1.55\times10^{-3}$. The modes have an ellipticity angle

$$\chi=\tfrac12\arctan\frac{3.0\times10^{-7}}{1.55\times10^{-3}}=0.0056^\circ ,$$

and the full wave equation gives the same value to these digits. The birefringence is thus some 5000 times stronger than the gyration, yet in a thin film it does not hide the gyration from light polarized along a principal direction.

To see why, expand $\eta_\perp^{-1/2}$ about $\bar\eta=1/n^2$ for small $d$ and $\kappa$. The refractive-index matrix is $n-\tfrac12n^3(\eta_\perp-\bar\eta)$. The square of $\eta_\perp-\bar\eta$ is $R^2$ times the unit matrix, so the propagation exponential reduces to a sine and a cosine. With $\Theta=\pi n^3RL/\lambda$, light entering along $\mathbf u$ leaves a path $L$, apart from a common phase, as

$$D_u=\cos\Theta-i\frac dR\sin\Theta,\qquad D_v=\frac{\kappa}{R}\sin\Theta .$$

For $\Theta\ll1$, $D_v\simeq\pi n^3\kappa L/\lambda=\rho L$, where $\rho$ is the formula above evaluated with $G=g$ and the mean index. Birefringence changes the relative phase of components along $\mathbf u$ and $\mathbf v$, but it does not create a $\mathbf v$ component from light polarized along $\mathbf u$. Gyration does, at first order in $L$. Here $\rho=0.82^\circ$/mm, and with $L=10^{-5}$ mm

$$\rho L=8.2\times10^{-6}\ \text{degrees}.$$

A thicker plate does not accumulate this turn without limit. The magnitude of $D_v$ is bounded by $|\kappa|/R=2.0\times10^{-4}$, and it oscillates over a birefringence beat length $\lambda/|n_u-n_v|=633\ \text{nm}/0.0148\simeq43$ µm. The film is far below that length.

The direction of view is decisive. In a capacitor whose polar axis is normal to the film, light at normal incidence travels along $c$, where $G=0$. The 8 microdegrees apply to a film with $c$ in its plane and its normal halfway between $a$ and $b$. An oblique internal ray in a $c$-oriented film has the smaller factor $\sin^2\theta\sin2\varphi$.

**Does switching reverse the sign?**

Yes, if the final state is the inverted structure and the wave normal and laboratory axes are held fixed. Inversion gives $\zeta\to-\zeta$, and the model returns $g=-0.0143$ pm for the reversed state.

This does not make $g$ proportional to the polarization. Consider a path through the centrosymmetric Pbcm structure, where $\zeta=0$. Relative to Pbcm, two displacement patterns build the polar state. Oxygen O1 moves along $c$ by $0.10c$, which produces the whole polarization if the ions carry fixed formal charges. Oxygen also moves along $a$, in opposite senses on different sites, so fixed charges give no net dipole from it. Symmetry still allows this second pattern to polarize the electrons along $c$. The shifts along $a$ are 0.115 of the cell edge for O1 and 0.015 for O2. A twofold rotation about $b$, combined with a translation, belongs to Pbcm and reverses both patterns. It also reverses $g$, so each amplitude may enter $g$ linearly.

At one tenth of the full amplitude, with the other pattern held at zero, the model gives

$$g_{(a)}=-0.107\ \text{pm},\qquad g_{(c)}=+0.088\ \text{pm}.$$

Their sum is $-0.018$ pm, and the calculation with both displacements gives $-0.019$ pm. The linear contributions add, but they nearly cancel. At half amplitude $g=-0.060$ pm, and at full amplitude it is $+0.014$ pm. The sign therefore changes between half and full amplitude, although the formal-charge polarization keeps one sign and grows steadily. Full reversal flips $g$, but between the two end states $g$ need not follow the formal-charge polarization.

**How far can the number be trusted?**

The symmetry result does not depend on the dipole model. The magnitude does, strongly. Scaled up to full amplitude, the two linear contributions found above would be about $-1.07$ and $+0.88$ pm, far larger than the 0.014 pm that remains after they and the higher orders are added. With everything else fixed, raising the oxygen polarizability by 10% changes $g$ by $-41\%$. Raising that of Hf by 50% changes it by $+261\%$. Moving O1 by 0.01 of the cell edge along $c$ changes it by $+108\%$. Moving O2 by $+0.01$ along $a$ reverses its sign, to $-0.032$ pm. Even the sense of the small O2 shift along $a$ is not secure. Reversing it, so that O2 sits at $x=0.265$ instead of $0.235$, gives $g=-0.105$ pm and a turn in the film of about 60 microdegrees in the opposite sense. The model also omits charge transfer and higher multipoles, whose effect these variations do not measure. Symmetry does not enforce the near-cancellation, so the real $g$ could be ten or more times larger than 0.01 pm, and the turn in the film would grow in proportion. I would not predict the sign for a given polar state. The order of the three indices, which decides whether the optic axes show rotation, is also only a model result. With O2 at $x=0.265$ the indices become 2.117, 2.142 and 2.113, so $a$ has the middle index and the optic axes lie in the $bc$ mirror plane, where there is no rotation.

Terms of second order in $\mathbf k$ are also left out of the formulas. For the halfway direction their instantaneous dipole part changes $\eta$ by up to $3.8\times10^{-7}$, comparable with $\kappa$. They are real and symmetric, so they do not imitate gyration. They alter $d$ by a small fraction, but near an optic axis they can shift the direction of circular modes by an angle of the order of $\delta$.

Compared with real devices, a 10 nm thickness is typical, and the 1.96 eV photon lies well below the band gap of roughly 5 to 6 eV. Measured from the Pbcm reference used here, the formal-charge polarization has magnitude 48.9 µC/cm$^2$, above the roughly 20 µC/cm$^2$ common in films. This value belongs to the path: if O1 instead crosses the Hf plane, the same reversed structure is reached, and the polarization measured from that centrosymmetric midpoint is 73 µC/cm$^2$ with the opposite sign. The assumption that real capacitors break most clearly is that of one crystal in one domain. If fractions $f_+$ and $f_-$ of the illuminated volume are in opposite states, and domain walls are ignored, the mean gyration is $(f_+-f_-)g$, which is zero for equal fractions. This assumes that $a$ and $b$ point the same way in all domains. A twin rotated by 90° about $c$ has the same polarization but the opposite $G$ for a given wave normal, so poling alone does not prevent cancellation. Random grain orientations also average it to zero. Finally, 8 microdegrees refers to a path inside the crystal and to light polarized exactly along $\mathbf u$. In a bare film in air, the first internal echo has 0.13 of the amplitude of the direct wave. Natural optical activity is undone on the way back, however, so the echoes leave the turn almost unchanged. Misalignment matters more. The two principal polarizations are transmitted with slightly different amplitudes, so light polarized 0.1° away from $\mathbf u$ turns by about 50 microdegrees even without gyration. This background stays the same when the structure is inverted, while the gyration part changes sign.

A fair test of the effect thus needs a poled crystal or film with a single orientation of $a$ and $b$, a wave normal away from $c$ and from both mirror planes, and a comparison of the two switched states.

## Calculated quantities

```
chiral classes with gyration: 11
achiral classes with gyration: m, mm2, -4, -42m
independent components in mm2: 1
cell edges a, b, c (nm): [0.523 0.501 0.505]
fractional coordinates Hf: [0.033 0.267 0.   ]
fractional coordinates O1: [0.135 0.067 0.35 ]
fractional coordinates O2: [0.235 0.535 0.25 ]
polarizability volumes Hf, O (A^3): 0.6, 1.8
Hf-O bonds: 7, from 0.2036 to 0.2238 nm
formal-charge polarization along c: -48.9 uC/cm2
wavelength: 633 nm; photon energy: 1.959 eV
refractive indices a, b, c: [2.09951 2.15864 2.1137 ]
zeta tensor, rows a b c (pm):
    0.000000   -0.002935   -0.000000
    0.031597   -0.000000    0.000000
   -0.000000   -0.000000    0.000000
symmetric zeta_ab: 0.014331 pm
antisymmetric (ab-ba)/2: -0.017266 pm
symmetric beta_ab (permittivity definition): 0.28058 pm
zeta_ab reversed state: -0.014331 pm
zeta_ab half amplitude: -0.059861 pm
largest zeta element in Pbcm: 1.3e-14 pm
zeta_ab, 0.1 shift along a only: -0.106550 pm
zeta_ab, 0.1 shift along c only: 0.088467 pm
zeta_ab, both 0.1 shifts: -0.019124 pm
polar 4mm: symmetric ab 3.7e-16 pm, antisymmetric 0.314851 pm
HfO2 model, axis with middle index: c
HfO2 model, optic-axis direction: [0.49773 0.86733 0.     ]
HfO2 model, optic-axis rotation: 0.69713 deg/mm
wave normal halfway between a and b:
  mode indices: 2.128457, 2.113702
  kappa: 3.0173e-07; half eta difference: 1.5463e-03
  ellipticity angle, formula: 0.005590 deg
  ellipticity angle, full equation: 0.005591 deg
  gyration rotation rate: 0.81877 deg/mm
  turn in 10 nm film: 8.1875 microdeg
hypothetical indices a, b, c: [2.15864 2.09951 2.1137 ]
  optic axes from a, in ab plane: +/-29.8497 deg
  rotations on the two axes: 0.69713, -0.69713 deg/mm
  angular half-width: 0.002811 deg
zeta_ab change, O polarizability +10%: -41.25 %
zeta_ab change, Hf polarizability +50%: 260.94 %
zeta_ab change, O1 x +0.01: 23.35 %
zeta_ab change, O1 z +0.01: 108.26 %
second-order change of eta, static dipole part: 3.750e-07
retardation scale (a/wavelength)^2: 6.826e-07
first interface echo, relative amplitude in air: 0.1290
```
